LECTURER: Your attempt is wrong, and we'll mark it so. First the conventions. Hartree atomic units. A droplet holds N electrons, N from 2 to 60, at constant density n = 3N/(4πR³) inside a sphere of radius R. W∞[n] is the infimum of ⟨V_ee⟩ over joint distributions of N positions with density n, minus the Hartree energy U[n]. Now read it out.

STUDENT:
WRONG ATTEMPT
Take N = 2. Since 1/|r₁ − r₂| ≥ 1/(r₁ + r₂), the electrons sit on opposite sides of the centre. The mixed derivative of 1/(r + s) is 2/(r + s)³ > 0, so the lowest energy pairs the nearest with the farthest: r³ + s³ = R³. With x = r/R,
⟨V_ee⟩ = J/R, J = ∫₀¹ 3x² dx / [x + (1 − x³)^(1/3)] = 0.6700.
With U = (3/5)N²/R = 12/(5R), W∞ = −(12/5 − J)/R.
Spin-unpolarised LDA exchange is E_x = −A ∫n^(4/3), A = (3/4)(3/π)^(1/3) = 0.7386.
The Lieb-Oxford constant is the supremum of W∞/E_x. Here W∞/E_x = 1.498, so C_LO ≥ 1.498. (wrong)

Two electrons beat the bcc crystal, which gives 1.444!

LECTURER: That is the symptom. No uniform droplet can reach your number.

STUDENT: Says who? Maybe the crystal is simply a poor bound.

LECTURER: Then let's find a ceiling without any crystal. Smear each electron into a uniform ball of radius a = R/N^(1/3), so that n = 3/(4πa³). By Newton's theorem this cannot raise the repulsion of any pair. The smeared pair energy is the energy of all the balls together minus N self-energies of 3/(5a).

STUDENT: And the energy of all the balls?

LECTURER: The Coulomb energy of "balls minus n" is not negative. Hence the energy of the balls is at least their interaction with n, minus U. Without smearing, that interaction would average 2U. Smearing lowers it by at most
N n ∫(1/r − φ) d³r = N n · 2πa²/5 = 3N/(10a),
where φ is the potential of one unit ball. Together:
W∞ ≥ −(3/5 + 3/10)N/a = −9N/(10a).
Since ∫n^(4/3) = N n^(1/3) = N(3/4π)^(1/3)/a, every uniform droplet obeys
−W∞/∫n^(4/3) ≤ (9/10)(4π/3)^(1/3) = 1.451.
You claim 1.498.

STUDENT: But my integral J is right?

LECTURER: It is. The faulty line is "The Lieb-Oxford constant is the supremum of W∞/E_x". The constant is defined by W∞[n] ≥ −C ∫n^(4/3) for all n, so
C_LO = sup over n of −W∞[n] / ∫n^(4/3).

STUDENT: E_x is proportional to ∫n^(4/3). The same density wins either way.

LECTURER: The same ordering, yes, but not the same number. Your ratio, call it λ, equals C/A. You may quote either one, but you compared your λ with the crystal's C.

STUDENT: Couldn't a change of length scale absorb A?

LECTURER: No. Under n(r) → γ³n(γr), both W∞ and ∫n^(4/3) are multiplied by γ. The ratio doesn't move, which is why R drops out. Now mend the last step.

STUDENT: For N = 2, ∫n^(4/3) = 2^(4/3)(3/4π)^(1/3)/R. So
−W∞/∫n^(4/3) = (12/5 − J) / [2^(4/3)(3/4π)^(1/3)] = 1.107.
That is below your ceiling, and below the crystal.

LECTURER: So C_LO ≥ 1.107 from this droplet. Let C(N) be the supremum at fixed N. Lieb and Oxford proved that C(N) never decreases with N, so your value bounds C(N) from below for every N from 2 to 60.

STUDENT: And where does the crystal's number come from?

LECTURER: From the uniform limit N → ∞. Ewald summation for a bcc lattice of electrons in a neutralising background gives −M/r_s per electron, with M = 0.8959 and r_s = (3/(4πn))^(1/3). Averaging over translations, the "floating" of the crystal, makes the bulk density uniform. Lewin, Lieb and Seiringer proved that, with the boundary suitably treated, this energy is reached in the limit. Dividing by n^(1/3) = (3/4π)^(1/3)/r_s,
C_LO ≥ M(4π/3)^(1/3) = 1.444.
In units of LDA exchange the same bound reads λ ≥ 1.955.

STUDENT: So I should have set 1.498 against 1.955, and I'd have lost. How large was my error?

LECTURER: You divided by A once too often. That overstates the droplet's ratio by the factor 1/A = 1.354, or 35.4 percent, for every N from 2 to 60. At N = 2 the excess is 0.392. For the other droplets the ceiling limits it to (1/A − 1) · 1.451 = 0.514.